# Molecular Hessians from Response Equations, Displaced Gradients or Displaced Energies: a numerical check

```python
"""Three routes to a molecular Hessian, tested on water in the 6-31G* basis
with five spherical d functions on oxygen.

Result under test: with n = 3N Cartesian coordinates the same Hessian follows from
  n coupled-perturbed solves, 2n displaced gradients, or n^2+n+1 displaced energies;
  symmetry and removal of translations/rotations reduce water to 5 gradients or
  8 energies at a stationary point.
Symbols: P density matrix, W energy-weighted density, S overlap, F Fock matrix,
  U occupied-virtual orbital response, h displacement step (bohr),
  K fourth derivative of the energy along a line, delta bound on numerical noise.
Energies are in hartree, lengths in bohr, Hessians in hartree/bohr^2.
"""
import math
import time
import numpy as np
from scipy import constants as const
from pyscf import gto, scf, mp, lib
from pyscf.hessian import rhf as rhf_hessian

lib.num_threads(1)
scf.hf.MUTE_CHKFILE = True
WATER = gto.M(atom="O 0 0 0; H 0 1.43 1.11; H 0 -1.43 1.11",
              unit="Bohr", basis="6-31g*", verbose=0)
tally = {"scf_builds": 0, "response_builds": 0, "jobs": 0}
state = {"guess": None}


def molecule_at(x):
    return WATER.set_geom_(np.asarray(x).reshape(-1, 3), unit="Bohr", inplace=False)


def run_scf(x):
    mf = scf.RHF(molecule_at(x))
    mf.chkfile = None
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-11, 1e-9, 100
    original = mf.get_veff

    def counted(*args, **kwargs):
        tally["scf_builds"] += 1
        return original(*args, **kwargs)

    mf.get_veff = counted
    mf.kernel(dm0=state["guess"])
    del mf.get_veff
    assert mf.converged
    return mf


def rhf_energy(x):
    return run_scf(x).e_tot


def rhf_gradient(x):
    return run_scf(x).nuc_grad_method().kernel().ravel()


def run_mp2(x):
    correlated = mp.MP2(run_scf(x))
    correlated.kernel()
    return correlated


def mp2_energy(x):
    return run_mp2(x).e_tot


def mp2_gradient(x):
    return run_mp2(x).nuc_grad_method().kernel().ravel()


def library_hessian(mf):
    return rhf_hessian.Hessian(mf).kernel().transpose(0, 2, 1, 3).reshape(9, 9)


def optimise(gradient, yz):
    """Find the C2v stationary point; yz locates one hydrogen relative to oxygen."""
    def geometry(q):
        return np.array([0, 0, 0, 0, q[0], q[1], 0, -q[0], q[1]], dtype=float)

    def slope(q):
        return gradient(geometry(q))[4:6]

    yz = np.array(yz, dtype=float)
    g = slope(yz)
    jac = np.column_stack([(slope(yz + 1e-3 * e) - g) / 1e-3 for e in np.eye(2)])
    for _ in range(15):
        if np.max(np.abs(g)) < 1e-7:
            return geometry(yz)
        dq = -np.linalg.solve(jac, g)
        yz = yz + dq
        g = slope(yz)
        jac = jac + np.outer(g, dq) / (dq @ dq)
    raise RuntimeError("geometry did not converge")


def vibrational_basis(x):
    """Orthonormal a1, a1, b2 directions free of translation and rotation."""
    r = x.reshape(-1, 3)
    external = [np.tile(e, 3) for e in np.eye(3)]
    external += [np.cross(e, r).ravel() for e in np.eye(3)]
    q, _ = np.linalg.qr(np.array(external).T)
    trial = np.zeros((9, 3))
    trial[4, 0], trial[7, 0] = 1, -1
    trial[5, 1], trial[8, 1] = 1, 1
    trial[5, 2], trial[8, 2] = 1, -1
    return np.linalg.qr(trial - q @ (q.T @ trial))[0]


def energy_route(energy, x, directions, irreps, h):
    """Second differences; the label A1 means that both signs must be computed."""
    tally["jobs"] = 0

    def job(point):
        tally["jobs"] += 1
        return energy(point)

    def both_signs(d, irrep):
        plus = job(x + h * d)
        return plus + (job(x - h * d) if irrep == "A1" else plus)

    n = directions.shape[1]
    e0 = job(x)
    single = [both_signs(directions[:, i], irreps[i]) for i in range(n)]
    result = np.diag([(s - 2 * e0) / h**2 for s in single])
    for i in range(n):
        for j in range(i):
            if irreps[i] == irreps[j]:
                pair = both_signs(directions[:, i] + directions[:, j], irreps[i])
                value = (pair - single[i] - single[j] + 2 * e0) / (2 * h**2)
                result[i, j] = result[j, i] = value
    return result, tally["jobs"]


def gradient_route(gradient, x, directions, irreps, h):
    jobs, n = 0, directions.shape[1]
    result = np.zeros((n, n))
    for j in range(n):
        d = directions[:, j]
        change = gradient(x + h * d) / h
        jobs += 1
        if irreps[j] == "A1":
            change = (change - gradient(x - h * d) / h) / 2
            jobs += 1
        same = np.array([label == irreps[j] for label in irreps])
        result[:, j] = (directions.T @ change) * same
    return (result + result.T) / 2, jobs


def coupled_perturbed_hessian(mf, x, s=5e-4):
    """RHF response equations; only derivative integrals use differences (step s)."""
    P, C, eps = mf.make_rdm1(), mf.mo_coeff, mf.mo_energy
    P = np.array(P)
    nocc = WATER.nelectron // 2
    Co, Cv = C[:, :nocc], C[:, nocc:]
    gap = eps[nocc:, None] - eps[None, :nocc]

    def mean_field(eri, D):
        return (np.einsum("pqrs,rs->pq", eri, D)
                - 0.5 * np.einsum("prqs,rs->pq", eri, D))

    def frozen(point):
        mol = molecule_at(point)
        core = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
        fock = core + mean_field(mol.intor("int2e"), P)
        g = scf.RHF(mol).nuc_grad_method()
        slope = g.grad_elec(eps, C, mf.mo_occ) + g.grad_nuc()
        return mol.intor("int1e_ovlp"), fock, np.asarray(slope).ravel()

    eri0 = molecule_at(x).intor("int2e")
    F = frozen(x)[1]

    def field(D):
        tally["response_builds"] += 1
        return mean_field(eri0, D)

    def density(U):
        half = 2 * Cv @ U @ Co.T
        return half + half.T

    def solve(rhs):
        U, r = np.zeros_like(rhs), rhs.copy()
        z = r / gap
        p, rz = z.copy(), np.sum(r * z)
        for _ in range(80):
            if np.max(np.abs(r)) < 1e-9:
                return U
            Ap = gap * p + Cv.T @ field(density(p)) @ Co
            alpha = rz / np.sum(p * Ap)
            U, r = U + alpha * p, r - alpha * Ap
            z = r / gap
            rz_new = np.sum(r * z)
            p, rz = z + (rz_new / rz) * p, rz_new
        raise RuntimeError("response equations did not converge")

    Sx, Fx, skeleton, Px, Wx = [], [], np.zeros((9, 9)), [], []
    for k, e in enumerate(np.eye(9)):
        plus, minus = frozen(x + s * e), frozen(x - s * e)
        dS, dF, dg = [(a - b) / (2 * s) for a, b in zip(plus, minus)]
        P_oo = -2 * Co @ (Co.T @ dS @ Co) @ Co.T
        rhs = (-Cv.T @ dF @ Co + (Cv.T @ dS @ Co) * eps[None, :nocc]
               - Cv.T @ field(P_oo) @ Co)
        dP = P_oo + density(solve(rhs))
        dF_total = dF + field(dP)
        dW = 0.5 * (dP @ F @ P + P @ dF_total @ P + P @ F @ dP)
        Sx.append(dS), Fx.append(dF), Px.append(dP), Wx.append(dW)
        skeleton[:, k] = dg
    response = np.array([[np.sum(Px[b] * Fx[a]) - np.sum(Wx[b] * Sx[a])
                          for b in range(9)] for a in range(9)])
    return skeleton + response, response, Px


masses = np.array(WATER.atom_mass_list(isotope_avg=True), dtype=float)
hartree = const.physical_constants["Hartree energy"][0]
bohr = const.physical_constants["Bohr radius"][0]
to_wavenumber = (math.sqrt(hartree / (bohr**2 * const.atomic_mass))
                 / (2 * math.pi * const.c * 100))


def frequencies(H):
    root = np.repeat(np.sqrt(masses), 3)
    w = np.linalg.eigvalsh((H + H.T) / 2 / np.outer(root, root))
    f = np.sign(w) * np.sqrt(np.abs(w)) * to_wavenumber
    f = f[np.argsort(np.abs(f))]
    return np.sort(f[-3:]), np.max(np.abs(f[:6]))


def worst(A, B):
    return np.max(np.abs(A - B))


def show_freq(label, H):
    f, low = frequencies(H)
    print(f"{label}: {f[0]:.2f} {f[1]:.2f} {f[2]:.2f}; largest residual {low:.2f} cm^-1")


def show_geometry(label, x):
    r = np.linalg.norm(x[3:6])
    angle = 2 * math.degrees(math.atan2(x[4], x[5]))
    print(f"{label} geometry: OH {r:.5f} bohr, HOH angle {angle:.3f} degrees")


# ---- RHF: all three routes at the RHF stationary point
h = 0.01
n = 9
cartesian, no_symmetry = np.eye(n), ["A1"] * n
vib_irreps = ["A1", "A1", "B2"]
x_rhf = optimise(rhf_gradient, [1.43, 1.11])
tally["scf_builds"] = 0
start = time.perf_counter()
reference = run_scf(x_rhf)
reference_builds = tally["scf_builds"]
H_ref = library_hessian(reference)
time_analytic = time.perf_counter() - start
state["guess"] = np.array(reference.make_rdm1())

H_cp, response_part, density_response = coupled_perturbed_hessian(reference, x_rhf)
assert worst(H_cp, H_ref) < 2e-5
e = np.eye(9)[4]
density_difference = (run_scf(x_rhf + 1e-3 * e).make_rdm1()
                      - run_scf(x_rhf - 1e-3 * e).make_rdm1()) / 2e-3
density_error = worst(density_difference, density_response[4])
assert density_error < 2e-5

tally["scf_builds"] = 0
start = time.perf_counter()
H_grad, gradient_jobs = gradient_route(rhf_gradient, x_rhf, cartesian, no_symmetry, h)
time_gradient = time.perf_counter() - start
gradient_builds = tally["scf_builds"]
tally["scf_builds"] = 0
start = time.perf_counter()
H_energy, energy_jobs = energy_route(rhf_energy, x_rhf, cartesian, no_symmetry, h)
time_energy = time.perf_counter() - start
energy_builds = tally["scf_builds"]
assert gradient_jobs == 2 * n and energy_jobs == n**2 + n + 1
assert worst(H_grad, H_ref) < 4e-4
assert worst(H_energy, H_ref) < 1e-3

# ---- Symmetry and removal of translations and rotations
B = vibrational_basis(x_rhf)
F_grad, few_gradients = gradient_route(rhf_gradient, x_rhf, B, vib_irreps, h)
F_energy, few_energies = energy_route(rhf_energy, x_rhf, B, vib_irreps, h)
n_sym, n_other = vib_irreps.count("A1"), vib_irreps.count("B2")
assert few_gradients == 2 * n_sym + n_other
assert few_energies == 1 + n_sym**2 + n_sym + (n_other**2 + n_other) // 2
assert worst(B @ F_grad @ B.T, H_ref) < 4e-4
assert worst(B @ F_energy @ B.T, H_ref) < 1e-3
F_double, _ = gradient_route(rhf_gradient, x_rhf, B, vib_irreps, 2 * h)
richardson_error = worst(B @ ((4 * F_grad - F_double) / 3) @ B.T, H_ref)
assert richardson_error < 2e-5

# ---- Truncation constants and best steps along the stiffest totally symmetric direction
# (an eigenvector of the Hessian without mass weighting, not a normal mode)
d = B[:, :2] @ np.linalg.eigh((B.T @ H_ref @ B)[:2, :2])[1][:, -1]
wide = 0.05
H_plus, H_minus = [library_hessian(run_scf(x_rhf + sign * wide * d)) for sign in (1, -1)]
K = d @ (H_plus + H_minus - 2 * H_ref) @ d / wide**2
curvature = d @ H_ref @ d
assert K > 0


def energy_error(step):
    total = rhf_energy(x_rhf + step * d) + rhf_energy(x_rhf - step * d)
    return abs((total - 2 * reference.e_tot) / step**2 - curvature)


def gradient_error(step):
    change = rhf_gradient(x_rhf + step * d) - rhf_gradient(x_rhf - step * d)
    return abs(d @ change / (2 * step) - curvature)


wide_energy, wide_gradient = energy_error(wide), gradient_error(wide)
assert abs(wide_energy / (K * wide**2 / 12) - 1) < 0.05
assert abs(wide_gradient / (K * wide**2 / 6) - 1) < 0.05
delta = 1e-7
best_energy_step = (48 * delta / K) ** 0.25
best_gradient_step = (3 * delta / K) ** (1 / 3)
total_energy_error = [energy_error(f * best_energy_step)
                      + 4 * delta / (f * best_energy_step)**2 for f in (0.5, 1, 2)]
total_gradient_error = [gradient_error(f * best_gradient_step)
                        + delta / (f * best_gradient_step) for f in (0.5, 1, 2)]
assert np.argmin(total_energy_error) == 1 and np.argmin(total_gradient_error) == 1
assert abs(total_energy_error[1] / (K * best_energy_step**2 / 6) - 1) < 0.1
assert abs(total_gradient_error[1] / (K * best_gradient_step**2 / 2) - 1) < 0.1

# ---- MP2: displaced gradients and energies at the MP2 stationary point
x_mp2 = optimise(mp2_gradient, [1.445, 1.125])
B2 = vibrational_basis(x_mp2)
M_grad, _ = gradient_route(mp2_gradient, x_mp2, B2, vib_irreps, h)
M_double, _ = gradient_route(mp2_gradient, x_mp2, B2, vib_irreps, 2 * h)
M_energy, _ = energy_route(mp2_energy, x_mp2, B2, vib_irreps, h)
M_ref = B2 @ ((4 * M_grad - M_double) / 3) @ B2.T
M_full, _ = gradient_route(mp2_gradient, x_mp2, cartesian, no_symmetry, h)
mp2_errors = [worst(M_full, M_ref), worst(B2 @ M_grad @ B2.T, M_ref),
              worst(B2 @ M_energy @ B2.T, M_ref)]
assert mp2_errors[0] < 4e-4 and mp2_errors[1] < 4e-4 and mp2_errors[2] < 1e-3

# ---- Printed results
occupied = WATER.nelectron // 2
virtual = WATER.nao_nr() - occupied
print(f"basis functions {WATER.nao_nr()}, occupied {occupied}, virtual {virtual}")
print(f"masses O, H: {masses[0]:.3f}, {masses[1]:.3f} u")
show_geometry("RHF", x_rhf)
show_geometry("MP2", x_mp2)
print(f"RHF energy: {reference.e_tot:.8f} hartree")
print(f"displacement step h: {h} bohr")
for atoms in (3, 10, 30):
    m = 3 * atoms
    print(f"N={atoms}: solves {m}, gradients {2*m}, energies {m*m+m+1}")
print(f"break-even gradient/energy cost, water: {energy_jobs/gradient_jobs:.3f}")
print(f"water with symmetry: gradients {few_gradients}, energies {few_energies}")
workers = 6
rounds = [len(range(0, jobs, workers)) for jobs in (n, gradient_jobs, energy_jobs)]
print(f"rounds on {workers} workers: solves {rounds[0]}, gradients {rounds[1]}, "
      f"energies {rounds[2]}")
print(f"Fock builds, reference SCF (cold start): {reference_builds}")
print(f"Fock-like builds, 9 response solves: {tally['response_builds']}")
print(f"Fock builds, SCF part of 18 gradients: {gradient_builds}")
print(f"Fock builds, 91 energies: {energy_builds}")
print(f"wall time, SCF + library analytic Hessian: {time_analytic:.2f} s")
print(f"wall time, 18 RHF gradients: {time_gradient:.2f} s")
print(f"wall time, 91 RHF energies: {time_energy:.2f} s")
print(f"orbital responses, water: {n*occupied*virtual} numbers")
print(f"doubles responses, water: {n*(occupied*virtual)**2} numbers")
model_atoms, model_occ, model_virt = 12, 25, 200
model_bytes = 8 * 3 * model_atoms * (model_occ * model_virt)**2
print(f"model: N={model_atoms}, occupied {model_occ}, virtual {model_virt}")
print(f"model doubles responses, all held: {model_bytes/1e9:.2f} GB")
print("Largest Hessian errors, hartree/bohr^2:")
print(f"RHF own coupled-perturbed vs library: {worst(H_cp, H_ref):.2e}")
print(f"RHF 18 gradients: {worst(H_grad, H_ref):.2e}")
print(f"RHF 91 energies: {worst(H_energy, H_ref):.2e}")
print(f"RHF 5 gradients: {worst(B @ F_grad @ B.T, H_ref):.2e}")
print(f"RHF 8 energies: {worst(B @ F_energy @ B.T, H_ref):.2e}")
print(f"RHF Richardson gradients: {richardson_error:.2e}")
print(f"MP2 18 gradients vs Richardson: {mp2_errors[0]:.2e}")
print(f"MP2 5 gradients vs Richardson: {mp2_errors[1]:.2e}")
print(f"MP2 8 energies vs Richardson: {mp2_errors[2]:.2e}")
print(f"largest response term: {np.max(np.abs(response_part)):.4f} hartree/bohr^2")
print(f"density response error: {density_error:.2e} bohr^-1")
print(f"stiffest symmetric direction, no mass weighting: curvature {curvature:.5f} hartree/bohr^2")
print(f"fourth derivative K: {K:.4f} hartree/bohr^4")
print(f"error at h={wide} bohr, energies: {wide_energy:.3e} hartree/bohr^2")
print(f"error at h={wide} bohr, gradients: {wide_gradient:.3e} hartree/bohr^2")
print(f"noise bound delta: {delta:.0e} (hartree or hartree/bohr)")
print(f"best step: energies {best_energy_step:.5f}, gradients {best_gradient_step:.5f} bohr")
print(f"error bound at best step, energies: {total_energy_error[1]:.3e} hartree/bohr^2")
print(f"error bound at best step, gradients: {total_gradient_error[1]:.3e} hartree/bohr^2")
show_freq("RHF analytic", H_ref)
show_freq("RHF 18 gradients", H_grad)
show_freq("RHF 91 energies", H_energy)
show_freq("MP2 Richardson", M_ref)
show_freq("MP2 18 gradients", M_full)
show_freq("MP2 8 energies", B2 @ M_energy @ B2.T)
print("all tests passed")
```

Output:

```
basis functions 18, occupied 5, virtual 13
masses O, H: 15.999, 1.008 u
RHF geometry: OH 1.79063 bohr, HOH angle 105.585 degrees
MP2 geometry: OH 1.83110 bohr, HOH angle 104.107 degrees
RHF energy: -76.00934133 hartree
displacement step h: 0.01 bohr
N=3: solves 9, gradients 18, energies 91
N=10: solves 30, gradients 60, energies 931
N=30: solves 90, gradients 180, energies 8191
break-even gradient/energy cost, water: 5.056
water with symmetry: gradients 5, energies 8
rounds on 6 workers: solves 2, gradients 3, energies 16
Fock builds, reference SCF (cold start): 21
Fock-like builds, 9 response solves: 114
Fock builds, SCF part of 18 gradients: 376
Fock builds, 91 energies: 2192
wall time, SCF + library analytic Hessian: 0.91 s
wall time, 18 RHF gradients: 2.06 s
wall time, 91 RHF energies: 8.45 s
orbital responses, water: 585 numbers
doubles responses, water: 38025 numbers
model: N=12, occupied 25, virtual 200
model doubles responses, all held: 7.20 GB
Largest Hessian errors, hartree/bohr^2:
RHF own coupled-perturbed vs library: 9.80e-08
RHF 18 gradients: 3.74e-05
RHF 91 energies: 1.26e-04
RHF 5 gradients: 1.41e-04
RHF 8 energies: 9.25e-05
RHF Richardson gradients: 2.58e-08
MP2 18 gradients vs Richardson: 3.01e-05
MP2 5 gradients vs Richardson: 1.17e-04
MP2 8 energies vs Richardson: 5.87e-05
largest response term: 0.2702 hartree/bohr^2
density response error: 3.95e-07 bohr^-1
stiffest symmetric direction, no mass weighting: curvature 1.04806 hartree/bohr^2
fourth derivative K: 5.9638 hartree/bohr^4
error at h=0.05 bohr, energies: 1.245e-03 hartree/bohr^2
error at h=0.05 bohr, gradients: 2.488e-03 hartree/bohr^2
noise bound delta: 1e-07 (hartree or hartree/bohr)
best step: energies 0.02995, gradients 0.00369 bohr
error bound at best step, energies: 8.928e-04 hartree/bohr^2
error bound at best step, gradients: 4.068e-05 hartree/bohr^2
RHF analytic: 1826.34 4056.04 4174.14; largest residual 1.04 cm^-1
RHF 18 gradients: 1826.09 4056.15 4174.25; largest residual 29.37 cm^-1
RHF 91 energies: 1825.89 4056.24 4174.33; largest residual 42.41 cm^-1
MP2 Richardson: 1733.05 3764.22 3906.27; largest residual 0.00 cm^-1
MP2 18 gradients: 1732.81 3764.32 3906.37; largest residual 27.34 cm^-1
MP2 8 energies: 1733.02 3764.20 3906.44; largest residual 0.00 cm^-1
all tests passed
```
